# Dissociative diffusion of a fast interstitial, with silver in germanium: verification in Python

```python
# Result under test: a foreign atom A that exchanges between an immobile
# substitutional state and a fast interstitial state, A_s <-> A_i + V, has
#     D_eff = Di * r / (1 + r),    r = Ci_eq / Cs_eq,
# provided that the vacancies V stay at their equilibrium concentration.
# Di, Dv: diffusivities of interstitial A and of vacancies (cm^2/s)
# Ci_eq, Cs_eq, Cv_eq: equilibrium concentrations (cm^-3)
# c, v, s: concentrations of A_i, V, A_s divided by their equilibrium values
# epsilon = Di*Ci_eq/(Dv*Cv_eq): demand for vacancies relative to supply
# The formulas are compared with a numerical solution of the full
# three-species reaction-diffusion equations, with a finite reaction rate.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.special import erfc, erfcinv
from scipy import constants as const

Di = 1e-5
r = 0.01
Cs_eq = 1e15
Ci_eq = r * Cs_eq
time = 600.0
temperature = 1100.0
capture_radius = 5e-8          # cm
um = 1e-4                      # one micrometre in cm


def rate_constant(Dv):
    """Diffusion-limited capture of interstitials by vacancies, cm^3/s."""
    return 4 * np.pi * capture_radius * (Di + Dv)


def simulate(Dv, Cv_eq, source_rate, depth, nodes=240):
    """In-diffusion from x=0 into a clean crystal; no flux at x=depth."""
    x = depth * np.linspace(0, 1, nodes) ** 2
    gaps = np.diff(x)
    width = np.zeros(nodes)
    width[:-1] += gaps / 2
    width[1:] += gaps / 2
    k = rate_constant(Dv)

    def laplacian(f):
        gradient = np.diff(f) / gaps
        out = np.zeros(nodes)
        out[:-1] += gradient
        out[1:] -= gradient
        return out / width

    def rhs(t, y):
        c, v, s = y.reshape(-1, 3).T
        net = s - c * v
        dy = np.empty((nodes, 3))
        dy[:, 0] = Di * laplacian(c) + k * Cv_eq * net
        dy[:, 1] = (Dv * laplacian(v) + k * Ci_eq * net
                    + source_rate * (1 - v))
        dy[:, 2] = -k * Ci_eq * Cv_eq / Cs_eq * net
        dy[0] = 0.0            # surface held at equilibrium
        return dy.ravel()

    start = np.zeros((nodes, 3))
    start[:, 1] = 1.0
    start[0] = 1.0
    sol = solve_ivp(rhs, (0, time), start.ravel(), method="LSODA",
                    t_eval=[time], rtol=1e-6, atol=1e-9, lband=3, uband=3)
    assert sol.success
    c, v, s = sol.y[:, -1].reshape(-1, 3).T
    return x, width, c, v, s


def diffusivity_from_uptake(length):
    """Invert uptake/(surface concentration) = 2 sqrt(D t/pi)."""
    return np.pi * length ** 2 / (4 * time)


# ---- formula values for the main example
Dv, Cv_eq = 1e-4, 1e14
D_eff = Di * r / (1 + r)
epsilon = Di * Ci_eq / (Dv * Cv_eq)
diff_length = np.sqrt(D_eff * time)
uptake_formula = 2 * (Cs_eq + Ci_eq) * np.sqrt(D_eff * time / np.pi)
depth10_formula = 2 * diff_length * erfcinv(0.1)

# ---- ample vacancy transport, no internal sources
x, width, c, v, s = simulate(Dv, Cv_eq, 0.0, 800 * um)
total = (Cs_eq * s + Ci_eq * c) / (Cs_eq + Ci_eq)
uptake_sim = (Cs_eq + Ci_eq) * np.sum(width * total)
D_sim = diffusivity_from_uptake(np.sum(width * total))
profile_formula = erfc(x / (2 * diff_length))
profile_error = np.max(np.abs(total - profile_formula))
depth10_sim = np.interp(-0.1, -total, x)
deficit_sim = np.max(1 - v)
deficit_error = np.max(np.abs((1 - v) - epsilon * (1 - c)))
assert abs(D_sim / D_eff - 1) < 0.02      # vacancy deficit is of order 1%
assert profile_error < 0.01
assert abs(depth10_sim / depth10_formula - 1) < 0.02
assert deficit_error < 0.05 * epsilon     # stored Ci and Cv are neglected

# ---- slow mode of the two-state transport matrix, vacancies at equilibrium
capture = rate_constant(Dv) * Cv_eq
release = capture * r
wave = 1 / diff_length
matrix = np.array([[-Di * wave**2 - capture, release], [capture, -release]])
D_mode = -np.max(np.linalg.eigvals(matrix).real) / wave**2
assert abs(D_mode / D_eff - 1) < 1e-3

# ---- poor vacancy transport, no internal sources
Dv_poor, Cv_poor = 1e-7, 1e13
epsilon_poor = Di * Ci_eq / (Dv_poor * Cv_poor)
D_vac = Dv_poor * Cv_poor / (Cs_eq + Cv_poor)
xp, wp, cp, vp, sp = simulate(Dv_poor, Cv_poor, 0.0, 80 * um)
excess = (sp - sp[-1]) / (1 - sp[-1])
D_vac_sim = diffusivity_from_uptake(np.sum(wp * excess))
assert abs(D_vac_sim / D_vac - 1) < 0.05  # corrections of order 1/epsilon
assert np.min(cp) > 0.97                  # interstitials flood the crystal

# ---- same poor transport, dislocations supply vacancies
source = 100.0
xd, wd, cd, vd, sd = simulate(Dv_poor, Cv_poor, source, 800 * um)
total_d = (Cs_eq * sd + Ci_eq * cd) / (Cs_eq + Ci_eq)
D_disl_sim = diffusivity_from_uptake(np.sum(wd * total_d))
assert abs(D_disl_sim / D_eff - 1) < 0.03

# ---- sizes of neglected effects (rough germanium inputs)
kT = const.k * temperature / const.e
site_density = 4.4e22
gap, Nc300, Nv300 = 0.3, 1.0e19, 5e18
n_intrinsic = (np.sqrt(Nc300 * Nv300) * (temperature / 300) ** 1.5
               * np.exp(-gap / (2 * kT)))
capture_length = np.sqrt(Di / capture)
D_direct = Dv * Cv_eq / site_density
activation = 1.0
furnace = np.exp(activation / kT * 10 / (temperature + 10)) - 1
assert capture_length < 0.05 * diff_length
assert Cs_eq < 0.01 * n_intrinsic
assert D_direct < 0.01 * D_eff

print("MAIN EXAMPLE (rough values, silver in germanium)")
print(f"temperature {temperature:.0f} K, time {time:.0f} s")
print(f"Di = {Di:.2e} cm^2/s, r = {r:.3f}")
print(f"Cs_eq = {Cs_eq:.2e}, Ci_eq = {Ci_eq:.2e} cm^-3")
print(f"Cv_eq = {Cv_eq:.2e} cm^-3, Dv = {Dv:.2e} cm^2/s")
print(f"mobile fraction r/(1+r) = {r/(1+r):.5f}")
print(f"D_eff formula = {D_eff:.3e} cm^2/s = {D_eff/um**2:.2f} um^2/s")
print(f"short form Di*r = {Di*r:.3e} cm^2/s")
print(f"D from simulated uptake = {D_sim:.3e} cm^2/s")
print(f"D from slow matrix mode = {D_mode:.4e} cm^2/s")
print(f"Di*Ci_eq = {Di*Ci_eq:.2e} cm^-1 s^-1")
print(f"Dv*Cv_eq = {Dv*Cv_eq:.2e} cm^-1 s^-1")
print(f"epsilon = {epsilon:.4f}")
print(f"largest simulated vacancy deficit = {deficit_sim:.5f}")
print(f"largest error of deficit relation = {deficit_error:.1e}")
print(f"sqrt(D_eff t) = {diff_length/um:.1f} um")
print(f"uptake formula = {uptake_formula:.3e} cm^-2")
print(f"uptake simulated = {uptake_sim:.3e} cm^-2")
print(f"10% depth formula = {depth10_formula/um:.1f} um")
print(f"10% depth simulated = {depth10_sim/um:.1f} um")
print(f"10% depth if always mobile = "
      f"{2*np.sqrt(Di*time)*erfcinv(0.1)/um:.0f} um")
for d in (50, 100, 200):
    print(f"C/C_surface at {d} um: formula "
          f"{erfc(d*um/(2*diff_length)):.4f}, simulated "
          f"{np.interp(d*um, x, total):.4f}")
print(f"largest profile error = {profile_error:.4f}")
print("POOR VACANCY TRANSPORT (model variation)")
print(f"Cv_eq = {Cv_poor:.2e} cm^-3, Dv = {Dv_poor:.2e} cm^2/s")
print(f"epsilon = {epsilon_poor:.1f}")
print(f"vacancy-controlled D formula = {D_vac:.3e} cm^2/s")
print(f"vacancy-controlled D simulated = {D_vac_sim:.3e} cm^2/s")
print(f"smallest simulated Ci/Ci_eq = {np.min(cp):.4f}")
print(f"dislocation source rate = {source:.0f} s^-1")
print(f"implied dislocation density, order of = "
      f"{source/Dv_poor:.0e} cm^-2")
print(f"D simulated with dislocations = {D_disl_sim:.3e} cm^2/s")
print("NEGLECTED EFFECTS, MAIN EXAMPLE")
print(f"capture radius = {capture_radius*1e7:.2f} nm")
print(f"capture rate = {capture:.2e} s^-1, release {release:.1f} s^-1")
print(f"interstitial capture length = {capture_length/um:.2f} um")
print(f"site density = {site_density:.1e} cm^-3")
print(f"direct substitutional D, estimate = {D_direct:.1e} cm^2/s")
print(f"kT = {kT:.4f} eV, rough gap {gap:.1f} eV")
print(f"rough 300 K band densities = {Nc300:.0e}, {Nv300:.0e} cm^-3")
print(f"intrinsic carriers, rough = {n_intrinsic:.1e} cm^-3")
print(f"Cs_eq / intrinsic carriers = {Cs_eq/n_intrinsic:.1e}")
print(f"D change for +10 K at {activation:.1f} eV = {100*furnace:.1f} %")
print("tests ok")
```

Output:

```
MAIN EXAMPLE (rough values, silver in germanium)
temperature 1100 K, time 600 s
Di = 1.00e-05 cm^2/s, r = 0.010
Cs_eq = 1.00e+15, Ci_eq = 1.00e+13 cm^-3
Cv_eq = 1.00e+14 cm^-3, Dv = 1.00e-04 cm^2/s
mobile fraction r/(1+r) = 0.00990
D_eff formula = 9.901e-08 cm^2/s = 9.90 um^2/s
short form Di*r = 1.000e-07 cm^2/s
D from simulated uptake = 9.875e-08 cm^2/s
D from slow matrix mode = 9.9008e-08 cm^2/s
Di*Ci_eq = 1.00e+08 cm^-1 s^-1
Dv*Cv_eq = 1.00e+10 cm^-1 s^-1
epsilon = 0.0100
largest simulated vacancy deficit = 0.00991
largest error of deficit relation = 9.0e-05
sqrt(D_eff t) = 77.1 um
uptake formula = 8.784e+12 cm^-2
uptake simulated = 8.772e+12 cm^-2
10% depth formula = 179.3 um
10% depth simulated = 179.4 um
10% depth if always mobile = 1802 um
C/C_surface at 50 um: formula 0.6464, simulated 0.6447
C/C_surface at 100 um: formula 0.3589, simulated 0.3578
C/C_surface at 200 um: formula 0.0665, simulated 0.0669
largest profile error = 0.0017
POOR VACANCY TRANSPORT (model variation)
Cv_eq = 1.00e+13 cm^-3, Dv = 1.00e-07 cm^2/s
epsilon = 100.0
vacancy-controlled D formula = 9.901e-10 cm^2/s
vacancy-controlled D simulated = 9.936e-10 cm^2/s
smallest simulated Ci/Ci_eq = 0.9902
dislocation source rate = 100 s^-1
implied dislocation density, order of = 1e+09 cm^-2
D simulated with dislocations = 9.886e-08 cm^2/s
NEGLECTED EFFECTS, MAIN EXAMPLE
capture radius = 0.50 nm
capture rate = 6.91e+03 s^-1, release 69.1 s^-1
interstitial capture length = 0.38 um
site density = 4.4e+22 cm^-3
direct substitutional D, estimate = 2.3e-13 cm^2/s
kT = 0.0948 eV, rough gap 0.3 eV
rough 300 K band densities = 1e+19, 5e+18 cm^-3
intrinsic carriers, rough = 1.0e+19 cm^-3
Cs_eq / intrinsic carriers = 9.8e-05
D change for +10 K at 1.0 eV = 10.0 %
tests ok
```
